# Undercoordinated cations do not by themselves count oxygen vacancies: test program

```python
# RESULT UNDER TEST
# In a stoichiometric disordered oxide, missing cation bonds do not count
# missing oxygen. For SnO2 (reference coordination Sn 6, O 3):
#   apparent = sum_i max(6 - n_i, 0) / 3
#            = missing + sum_j (3 - n_j)/3 + sum_i max(n_i - 6, 0)/3
#   apparent / (2 N_Sn) = fraction of the six nearest Sn-O distances > cutoff
# n_i, n_j: Sn and O coordination; missing = 2 N_Sn - N_O.
# An s-p Hamiltonian also tests that excess electrons follow composition.
# Lengths are in angstrom, energies in eV, times in fs, masses in u.
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize
from scipy.spatial import cKDTree
from scipy.special import erfc

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10
BOLTZMANN = const.k / const.e
ACCEL = const.e / const.atomic_mass * 1e-10
RANGE, DAMP = 6.1, 0.2
BOND, DECAY = 2.05, 0.30
CHARGE = 2.4
MASS_SN, MASS_O = 118.71, 15.999
N_SN, N_O, N_SAMPLES = 48, 96, 3
VOLUME_PER_UNIT = 40.0
CUTOFFS = [2.2, 2.3, 2.4, 2.6, 2.8, 3.0, 3.2]
TIME_STEP, T_MELT, T_USE = 2.0, 4000.0, 300.0
HOLD_STEPS, COOL_STEPS = 300, 1200
rng = np.random.default_rng(12)


def make_system(is_cation, cell, charge, strength):
    first, second = np.triu_indices(len(is_cation), 1)
    q = np.where(is_cation, charge, -charge / 2)
    return dict(n=len(is_cation), cell=np.array(cell, float),
                first=first, second=second,
                qq=COULOMB * q[first] * q[second],
                rep=strength * (is_cation[first] != is_cation[second]))


def pair_terms(pos, system):
    i, j = system["first"], system["second"]
    d = np.take(pos, i, axis=0) - np.take(pos, j, axis=0)
    d -= system["cell"] * np.rint(d / system["cell"])
    r2 = np.einsum("ij,ij->i", d, d)
    keep = np.flatnonzero(r2 < RANGE**2)
    d, r = d[keep], np.sqrt(r2[keep])
    qq, rep = system["qq"][keep], system["rep"][keep]
    gauss = 2 * DAMP / np.sqrt(np.pi)
    edge = erfc(DAMP * RANGE) / RANGE
    edge_force = edge / RANGE + gauss * np.exp(-(DAMP * RANGE)**2) / RANGE
    screened = erfc(DAMP * r) / r
    wall = rep * np.exp((BOND - r) / DECAY)
    energy = np.sum(qq * (screened - edge + edge_force * (r - RANGE)) + wall)
    push = qq * (screened / r + gauss * np.exp(-(DAMP * r)**2) / r
                 - edge_force) + wall / DECAY
    return energy, push, d, r, i[keep], j[keep]


def energy_forces(pos, system):
    energy, push, d, r, i, j = pair_terms(pos, system)
    vec = d * (push / r)[:, None]
    n = system["n"]
    force = np.column_stack([np.bincount(i, vec[:, a], n)
                             - np.bincount(j, vec[:, a], n)
                             for a in range(3)])
    return energy, force


def relax(pos, system, steps=250):
    def target(x):
        energy, force = energy_forces(x.reshape(-1, 3), system)
        return energy, -force.ravel()
    out = minimize(target, pos.ravel(), jac=True, method="L-BFGS-B",
                   options=dict(maxiter=steps, gtol=0.02))
    return out.x.reshape(-1, 3)


def dynamics(pos, system, mass, temperatures, save_every=0):
    pos = pos.copy()
    vel = rng.normal(size=pos.shape) / np.sqrt(mass)[:, None]
    vel -= np.sum(mass[:, None] * vel, axis=0) / mass.sum()

    def rescale(v, temperature):
        kinetic = 0.5 * np.sum(mass[:, None] * v**2) / ACCEL
        wanted = 1.5 * len(mass) * BOLTZMANN * temperature
        return v * np.sqrt(wanted / kinetic)

    vel = rescale(vel, temperatures[0])
    force = energy_forces(pos, system)[1]
    saved = []
    for step, temperature in enumerate(temperatures):
        vel += 0.5 * TIME_STEP * ACCEL * force / mass[:, None]
        pos += TIME_STEP * vel
        force = energy_forces(pos, system)[1]
        vel += 0.5 * TIME_STEP * ACCEL * force / mass[:, None]
        vel = rescale(vel, temperature)
        if save_every and step >= 100 and step % save_every == 0:
            saved.append(pos.copy())
    return pos, saved


def separations(a, b, cell):
    d = a[:, None, :] - b[None, :, :]
    d -= cell * np.rint(d / cell)
    return d, np.sqrt(np.sum(d**2, axis=2))


def six_nearest(pos, is_cation, cell):
    r = separations(pos[is_cation], pos[~is_cation], cell)[1]
    return np.sort(r, axis=1)[:, :6]


def neighbour_counts(centres, others, cell, cutoff):
    def wrap(x):
        w = np.mod(x, cell)
        return np.where(w >= cell, 0.0, w)
    tree = cKDTree(wrap(others), boxsize=cell)
    return np.asarray(tree.query_ball_point(wrap(centres), cutoff,
                                            return_length=True))


def ledger(pos, is_cation, cell, cutoff):
    sn, ox = pos[is_cation], pos[~is_cation]
    n_sn = neighbour_counts(sn, ox, cell, cutoff)
    n_ox = neighbour_counts(ox, sn, cell, cutoff)
    return np.array([np.maximum(6 - n_sn, 0).sum() / 3,
                     (3 - n_ox).sum() / 3,
                     np.maximum(n_sn - 6, 0).sum() / 3,
                     np.sum(n_sn < 6), n_sn.sum()])


# Rutile control and calibration of the Sn-O repulsion.
A_CELL, C_CELL, U_OXYGEN = 4.74, 3.19, 0.306
u = U_OXYGEN
basis = np.array([[0, 0, 0], [.5, .5, .5], [u, u, 0], [-u, -u, 0],
                  [.5 + u, .5 - u, .5], [.5 - u, .5 + u, .5]])
shifts = np.array([[i, j, k] for i in range(3) for j in range(3)
                   for k in range(4)])
crystal = ((shifts[:, None, :] + basis[None]).reshape(-1, 3)
           * np.array([A_CELL, A_CELL, C_CELL]))
crystal_cation = np.tile(np.arange(6) < 2, len(shifts))
crystal_cell = np.array([3 * A_CELL, 3 * A_CELL, 4 * C_CELL])


def calibrate(charge):
    virials = []
    for strength in (0.0, 1.0):
        system = make_system(crystal_cation, crystal_cell, charge, strength)
        terms = pair_terms(crystal, system)
        virials.append(np.sum(terms[1] * terms[3]))
    return -virials[0] / (virials[1] - virials[0])


strength = calibrate(CHARGE)
scaled_energy = []
for scale in (1 - 1e-4, 1 + 1e-4):
    system = make_system(crystal_cation, crystal_cell * scale, CHARGE, strength)
    scaled_energy.append(energy_forces(crystal * scale, system)[0])
stress_energy = (scaled_energy[1] - scaled_energy[0]) / 2e-4
assert abs(stress_energy) / crystal_cation.sum() < 0.01
crystal_system = make_system(crystal_cation, crystal_cell, CHARGE, strength)
crystal_relaxed = relax(crystal + rng.normal(0, 0.05, crystal.shape),
                        crystal_system)
crystal_six = six_nearest(crystal_relaxed, crystal_cation, crystal_cell)
removed = rng.choice(np.flatnonzero(~crystal_cation), 3, replace=False)
keep_crystal = np.ones(len(crystal), bool)
keep_crystal[removed] = False
crystal_results = []
for cutoff in (2.4, 2.8, 3.2):
    full = ledger(crystal_relaxed, crystal_cation, crystal_cell, cutoff)[0]
    holed = ledger(crystal_relaxed[keep_crystal], crystal_cation[keep_crystal],
                   crystal_cell, cutoff)[0]
    assert abs(full) < 1e-10 and abs(holed - len(removed)) < 1e-10
    crystal_results.append((full, holed))

# Independent stoichiometric glasses from random starting arrangements.
is_cation = np.arange(N_SN + N_O) < N_SN
mass = np.where(is_cation, MASS_SN, MASS_O)
length = (N_SN * VOLUME_PER_UNIT)**(1 / 3)
cell = np.full(3, length)
glass_system = make_system(is_cation, cell, CHARGE, strength)
grid = np.array([[i, j, k] for i in range(6) for j in range(6)
                 for k in range(6)]) * length / 6
glasses, instant, thermal_six = [], [], []
for sample in range(N_SAMPLES):
    start = grid[rng.choice(len(grid), N_SN + N_O, replace=False)]
    melt, _ = dynamics(start, glass_system, mass, np.full(HOLD_STEPS, T_MELT))
    instant.append(relax(melt, glass_system))
    cold, _ = dynamics(melt, glass_system, mass,
                       np.linspace(T_MELT, T_USE, COOL_STEPS))
    glass = relax(cold, glass_system, 400)
    glasses.append(glass)
    _, frames = dynamics(glass, glass_system, mass, np.full(300, T_USE), 20)
    thermal_six += [six_nearest(f, is_cation, cell) for f in frames]

# Forces must be the negative derivative of the energy.
trial = glasses[0] + rng.normal(0, 0.05, glasses[0].shape)
direction = rng.normal(size=trial.shape)
direction /= np.linalg.norm(direction)
numeric = (energy_forces(trial + 1e-4 * direction, glass_system)[0]
           - energy_forces(trial - 1e-4 * direction, glass_system)[0]) / 2e-4
analytic = -np.sum(energy_forces(trial, glass_system)[1] * direction)
assert abs(numeric - analytic) < 2e-3 * max(1, abs(analytic))
residual = max(np.linalg.norm(energy_forces(g, glass_system)[1], axis=1).max()
               for g in glasses)
assert residual < 0.3

six = np.array([six_nearest(g, is_cation, cell) for g in glasses])
oo_min = min(separations(g[~is_cation], g[~is_cation], cell)[1]
             [np.triu_indices(N_O, 1)].min() for g in glasses)
assert six.min() > 1.5 and oo_min > 2.0
table = []
for cutoff in CUTOFFS:
    rows = np.array([ledger(g, is_cation, cell, cutoff) for g in glasses])
    for row, distances in zip(rows, six):
        assert abs(row[0] - 2 * N_SN * np.mean(distances > cutoff)) < 1e-9
        assert abs(row[0] - row[1] - row[2]) < 1e-9
    table.append(rows.sum(axis=0))
table = np.array(table)
apparent = dict(zip(CUTOFFS, table[:, 0]))
assert apparent[2.4] > apparent[2.8] > apparent[3.2]

# Radial distribution of all Sn-O pairs.
pairs = np.concatenate([separations(g[is_cation], g[~is_cation], cell)[1].ravel()
                        for g in glasses])
edges = np.linspace(1.7, 3.6, 20)
hist = np.histogram(pairs, edges)[0]
shell = 4 * np.pi / 3 * np.diff(edges**3)
rdf = hist / (N_SAMPLES * N_SN * N_O / length**3 * shell)
mid = (edges[1:] + edges[:-1]) / 2
window = np.flatnonzero((mid > 2.3) & (mid < 3.4))
minimum = window[np.argmin(rdf[window])]

# One-electron model: Sn s and O p levels with round parameters.
E_S, E_P, V_SP, V_SS, V_SIGMA, V_PI = 6.0, 0.0, 2.0, -0.3, 0.4, -0.1


def hamiltonian(pos, cations):
    sn, ox = pos[cations], pos[~cations]
    m, n = len(sn), len(ox)
    r_ss = separations(sn, sn, cell)[1] + 99 * np.eye(m)
    block_s = E_S * np.eye(m) + np.where(
        r_ss < 6, V_SS * np.exp((3.2 - r_ss) / 0.8), 0)
    d, r = separations(ox, ox, cell)
    r = r + 99 * np.eye(n)
    unit = d / r[:, :, None]
    decay = np.where(r < 6, np.exp((2.7 - r) / 0.6), 0)
    hop = ((V_SIGMA - V_PI) * unit[:, :, :, None] * unit[:, :, None, :]
           + V_PI * np.eye(3)) * decay[:, :, None, None]
    block_p = hop.transpose(0, 2, 1, 3).reshape(3 * n, 3 * n)
    block_p = block_p + E_P * np.eye(3 * n)
    d, r = separations(sn, ox, cell)
    decay = np.where(r < 6, V_SP * np.exp((BOND - r) / 0.8), 0)
    cross = (d / r[:, :, None] * decay[:, :, None]).reshape(m, 3 * n)
    return block_s, block_p, np.block([[block_s, cross], [cross.T, block_p]])


def electron_levels(pos, cations):
    block_s, block_p, full = hamiltonian(pos, cations)
    low_s = np.linalg.eigvalsh(block_s)[0]
    high_p = np.linalg.eigvalsh(block_p)[-1]
    levels = np.linalg.eigvalsh(full)
    n_ox = np.sum(~cations)
    assert low_s > high_p
    assert np.sum(levels <= high_p + 1e-9) == 3 * n_ox
    assert np.sum(levels >= low_s - 1e-9) == np.sum(cations)
    occupied = (4 * np.sum(cations) + 4 * n_ox) // 2
    above = np.sum(levels[:occupied] >= low_s - 1e-9)
    return levels, occupied, above, low_s - high_p


N_REMOVED = 4
gaps, bounds, excess_full, excess_holed = [], [], 0, 0
holed_tables = []
for glass in glasses:
    levels, occupied, above, bound = electron_levels(glass, is_cation)
    assert above == 0
    gaps.append(levels[occupied] - levels[occupied - 1])
    bounds.append(bound)
    excess_full += 2 * above
    keep = np.ones(len(glass), bool)
    keep[rng.choice(np.flatnonzero(~is_cation), N_REMOVED, replace=False)] = False
    cations = is_cation[keep]
    above = electron_levels(glass[keep], cations)[2]
    assert above == N_REMOVED
    excess_holed += 2 * above
    holed = relax(glass[keep], make_system(cations, cell, CHARGE, strength))
    rows = []
    for cutoff in (2.4, 2.8, 3.2):
        before = ledger(glass[keep], cations, cell, cutoff)
        after = ledger(holed, cations, cell, cutoff)
        for row in (before, after):
            assert abs(row[0] - row[1] - row[2] - N_REMOVED) < 1e-9
        rows.append((before[0], after[0]))
    holed_tables.append(rows)
holed_tables = np.sum(holed_tables, axis=0)

# Size neglected effects using the same apparent-vacancy fraction.
shrink = 0.95**(1 / 3)
dense_cell = cell * shrink
dense_system = make_system(is_cation, dense_cell, CHARGE, strength)
dense_six = [six_nearest(relax(g * shrink, dense_system), is_cation, dense_cell)
             for g in glasses]
OTHER_CHARGE = 2.0
other_system = make_system(is_cation, cell, OTHER_CHARGE,
                           calibrate(OTHER_CHARGE))
other_six = [six_nearest(relax(g, other_system), is_cation, cell)
             for g in glasses]
instant_six = [six_nearest(g, is_cation, cell) for g in instant]

total_sites = 2 * N_SN * N_SAMPLES
total_volume = N_SAMPLES * length**3
density = ((MASS_SN + 2 * MASS_O) * const.atomic_mass * 1e3
           / (VOLUME_PER_UNIT * 1e-24))
cool_rate = (T_MELT - T_USE) / (COOL_STEPS * TIME_STEP * 1e-15)
print(f"Networks: {N_SAMPLES}; each {N_SN} Sn + {N_O} O atoms")
print(f"Glass box edge: {length:.3f} angstrom; density {density:.2f} g/cm3")
print(f"Rutile input: a={A_CELL}, c={C_CELL} angstrom; u={U_OXYGEN}")
print(f"Partial charges: Sn {CHARGE:+.1f} e, O {-CHARGE/2:+.1f} e")
print(f"Repulsion at {BOND} angstrom: {strength:.4f} eV; decay {DECAY} angstrom")
print(f"Coulomb damping {DAMP} 1/angstrom; force range {RANGE} angstrom")
print(f"Melt {T_MELT:.0f} K; final {T_USE:.0f} K; cooling {cool_rate:.2e} K/s")
print(f"Largest residual force: {residual:.4f} eV/angstrom")
print(f"Shortest O-O distance in glasses: {oo_min:.3f} angstrom")
print(f"Crystal six-nearest range: {crystal_six.min():.3f} to "
      f"{crystal_six.max():.3f} angstrom")
for cutoff, (full, holed) in zip((2.4, 2.8, 3.2), crystal_results):
    print(f"Crystal cutoff {cutoff:.1f} angstrom: apparent vacancies "
          f"intact {full:.0f}, 3 O removed {holed:.0f}")
print(f"Glass totals: {N_SN*N_SAMPLES} Sn, {N_O*N_SAMPLES} O, missing O "
      f"{2*N_SN*N_SAMPLES-N_O*N_SAMPLES}")
print("Glass table: cutoff(angstrom), mean Sn coordination, under-6 Sn,")
print("  O-deficit part, Sn-excess part, apparent vacancies, percent of O sites")
for cutoff, row in zip(CUTOFFS, table):
    print(f"  {cutoff:.1f} {row[4]/(N_SN*N_SAMPLES):7.3f} {row[3]:5.0f} "
          f"{row[1]:8.2f} {row[2]:7.2f} {row[0]:8.2f} "
          f"{100*row[0]/total_sites:7.2f}")
for cutoff in (2.4, 2.8, 3.2):
    print(f"Apparent density at {cutoff:.1f} angstrom: "
          f"{apparent[cutoff]/total_volume*1e24:.3e} cm^-3")
print(f"Six-nearest distance, 90% and 99% quantiles: "
      f"{np.quantile(six, .9):.3f}, {np.quantile(six, .99):.3f} angstrom")
print(f"Apparent count becomes zero at: {six.max():.3f} angstrom")
print(f"Sn-O g(r) peak bin centre: {mid[np.argmax(rdf)]:.2f} angstrom")
print(f"Sn-O g(r) minimum: {rdf[minimum]:.4f} at {mid[minimum]:.2f} angstrom")
print(f"Apparent fraction at that minimum: "
      f"{100*np.mean(six > mid[minimum]):.2f} percent")
print(f"O removed from all glasses: {N_REMOVED*N_SAMPLES}")
for cutoff, row in zip((2.4, 2.8, 3.2), holed_tables):
    print(f"Change in apparent count at {cutoff:.1f} angstrom: unrelaxed "
          f"{row[0]-apparent[cutoff]:.2f}, relaxed {row[1]-apparent[cutoff]:.2f}")
print(f"Electron model: E_s={E_S}, E_p={E_P}, V_sp={V_SP}, V_ss={V_SS} eV")
print(f"Electron model: V_pp_sigma={V_SIGMA}, V_pp_pi={V_PI} eV")
print(f"Smallest model gap: {min(gaps):.3f} eV; block bound {min(bounds):.3f} eV")
print(f"Excess electrons: intact {excess_full}, O removed {excess_holed}")
print("Apparent percent at cutoffs 2.4 and 2.8 angstrom:")
for label, values in (("reference", six), ("300 K motion", thermal_six),
                      ("5% smaller volume", dense_six),
                      (f"Sn charge {OTHER_CHARGE} e", other_six),
                      ("instant quench", instant_six)):
    values = np.array(values)
    print(f"  {label}: {100*np.mean(values > 2.4):.2f}, "
          f"{100*np.mean(values > 2.8):.2f}")
scatter = [100 * np.std(np.mean(six > c, axis=(1, 2)), ddof=1)
           for c in (2.4, 2.8)]
print(f"  sample standard deviation: {scatter[0]:.2f}, {scatter[1]:.2f} points")
print("no test failed")
```

Output:

```
Networks: 3; each 48 Sn + 96 O atoms
Glass box edge: 12.429 angstrom; density 6.26 g/cm3
Rutile input: a=4.74, c=3.19 angstrom; u=0.306
Partial charges: Sn +2.4 e, O -1.2 e
Repulsion at 2.05 angstrom: 1.1496 eV; decay 0.3 angstrom
Coulomb damping 0.2 1/angstrom; force range 6.1 angstrom
Melt 4000 K; final 300 K; cooling 1.54e+15 K/s
Largest residual force: 0.0246 eV/angstrom
Shortest O-O distance in glasses: 2.209 angstrom
Crystal six-nearest range: 2.053 to 2.057 angstrom
Crystal cutoff 2.4 angstrom: apparent vacancies intact 0, 3 O removed 3
Crystal cutoff 2.8 angstrom: apparent vacancies intact 0, 3 O removed 3
Crystal cutoff 3.2 angstrom: apparent vacancies intact 0, 3 O removed 3
Glass totals: 144 Sn, 288 O, missing O 0
Glass table: cutoff(angstrom), mean Sn coordination, under-6 Sn,
  O-deficit part, Sn-excess part, apparent vacancies, percent of O sites
  2.2   5.236    92    36.67    0.67    37.33   12.96
  2.3   5.646    60    17.00    4.33    21.33    7.41
  2.4   5.799    47     9.67    6.00    15.67    5.44
  2.6   5.910    37     4.33    8.00    12.33    4.28
  2.8   6.000    32     0.00   10.67    10.67    3.70
  3.0   6.153    28    -7.33   16.67     9.33    3.24
  3.2   6.333    25   -16.00   24.33     8.33    2.89
Apparent density at 2.4 angstrom: 2.720e+21 cm^-3
Apparent density at 2.8 angstrom: 1.852e+21 cm^-3
Apparent density at 3.2 angstrom: 1.447e+21 cm^-3
Six-nearest distance, 90% and 99% quantiles: 2.238, 3.526 angstrom
Apparent count becomes zero at: 3.709 angstrom
Sn-O g(r) peak bin centre: 2.05 angstrom
Sn-O g(r) minimum: 0.0944 at 2.65 angstrom
Apparent fraction at that minimum: 4.05 percent
O removed from all glasses: 12
Change in apparent count at 2.4 angstrom: unrelaxed 10.00, relaxed 5.67
Change in apparent count at 2.8 angstrom: unrelaxed 10.00, relaxed 7.00
Change in apparent count at 3.2 angstrom: unrelaxed 8.00, relaxed 4.67
Electron model: E_s=6.0, E_p=0.0, V_sp=2.0, V_ss=-0.3 eV
Electron model: V_pp_sigma=0.4, V_pp_pi=-0.1 eV
Smallest model gap: 3.282 eV; block bound 2.742 eV
Excess electrons: intact 0, O removed 24
Apparent percent at cutoffs 2.4 and 2.8 angstrom:
  reference: 5.44, 3.70
  300 K motion: 7.07, 3.59
  5% smaller volume: 4.40, 3.01
  Sn charge 2.0 e: 5.44, 3.70
  instant quench: 5.67, 3.59
  sample standard deviation: 0.87, 0.53 points
no test failed
```
